QUESTION: How do the electrostrictive tensors Q, M and q of single-crystal CaF₂ convert into one another?

I am modelling a (001)-oriented single-crystal CaF₂ layer as the insulator under a gate. My input is a set of polarisation coefficients Q (strain per P²). The device solver wants field coefficients M (strain per E²), and the mechanics solver wants stress coefficients q (stress per P² at fixed strain).

Where does the factor between Q and M come from, and is it (ε_r − 1)² or ε_r²? How do I get q11, q12 and q44 from Q and the elastic constants? And does thermodynamics give the same conversion as plain substitution?


ANSWER

With strain x, polarisation P, susceptibility χ and stiffness c, and with repeated indices summed:

  M_ijmn = ε₀² Q_ijkl χ_km χ_ln
  q_ijkl = c_ijmn Q_mnkl

For a cubic crystal of class m-3m, such as CaF₂, these become

  M = ε₀² (ε_r − 1)² Q, component by component
  q11 = c11 Q11 + 2 c12 Q12
  q12 = c12 Q11 + (c11 + c12) Q12
  q44 = c44 Q44

and therefore q11 + 2 q12 = (c11 + 2 c12)(Q11 + 2 Q12).


CONVENTIONS

Strains are small, fields are uniform, and tensile stress X is positive. Field quantities refer to the undeformed crystal. For a plate, E is the voltage divided by the undeformed thickness, and D is the charge per undeformed electrode area. The polarisation is P = D − ε₀E. With this choice X is the stress from mechanical loads alone.

The three tensors are defined by the lowest-order response of a crystal with an inversion centre:

  at X = 0:  x_ij = Q_ijkl P_k P_l
  at X = 0:  x_ij = M_ijmn E_m E_n
  at x = 0:  X_ij = −q_ijkl P_k P_l

Each tensor is symmetric in its first index pair and in its last. The minus sign makes q11 positive when a compressive load is needed to block an expansion along P.

In two-index notation the shear strain is x4 = 2 x_23 and the shear stress is X4 = X_23. The coefficients are Q11 = Q_1111, Q12 = Q_1122 and Q44 = 4 Q_2323. M follows the same pattern as Q. For the stress coefficients q11 = q_1111, q12 = q_1122 and q44 = 2 q_2323, and for the stiffness c44 = c_2323. Then x4 = Q44 P₂P₃ at zero stress, and X4 = −q44 P₂P₃ at zero strain.


ROUTE 1: SUBSTITUTE, THEN CLAMP

Step 1, from Q to M. Inversion symmetry forbids a term in E² in the polarisation, so P_k = ε₀ χ_km E_m up to terms of third order in E. Put this into the definition of Q:

  x_ij = Q_ijkl (ε₀ χ_km E_m)(ε₀ χ_ln E_n)
     = ε₀² Q_ijkl χ_km χ_ln E_m E_n

The definition of M gives the same strain as M_ijmn E_m E_n for every direction of E. Two quadratic forms that agree for every E have the same symmetric coefficients. The bracket ε₀² Q_ijkl χ_km χ_ln is symmetric in m and n, because Q is symmetric in k and l. Hence

  M_ijmn = ε₀² Q_ijkl χ_km χ_ln

In a cubic crystal a second-rank tensor is a multiple of the unit tensor, so χ_km = (ε_r − 1) δ_km. The two Kronecker deltas replace k by m and l by n, which leaves M_ijmn = ε₀² (ε_r − 1)² Q_ijmn.

Step 2, from Q to q. Let a mechanical stress of order P² act as well. To order P² the elastic and the electrostrictive strains add:

  x_ij = s_ijmn X_mn + Q_ijkl P_k P_l

Here s is the compliance, the inverse of c. Multiply by c and solve for the stress:

  X_ij = c_ijmn x_mn − c_ijmn Q_mnkl P_k P_l

Now clamp the crystal, x = 0. Comparison with the definition of q gives q_ijkl = c_ijmn Q_mnkl.

Step 3, cubic components. Let P point along axis 1. The stress-free strains are x1 = Q11 P² and x2 = x3 = Q12 P². The loads that cancel them are −X1 = c11 x1 + c12 (x2 + x3) and −X2 = c12 x1 + c11 x2 + c12 x3. Division by P² gives

  q11 = c11 Q11 + 2 c12 Q12
  q12 = c12 Q11 + (c11 + c12) Q12

Adding the first line to twice the second collects (c11 + 2 c12) in front of Q11 and 2 (c11 + 2 c12) in front of Q12, which is the sum rule.

For shear, the sum over m and n runs over both 23 and 32. So q_2323 = 2 c_2323 Q_2323, and q44 = 2 q_2323 = 4 c44 Q_2323 = c44 Q44.


ROUTE 2: READ THE TENSORS FROM THE STRESS DEPENDENCE OF THE SUSCEPTIBILITY

This route does not substitute P(E) into a strain law. It obtains each tensor from a Maxwell relation and then compares derivatives.

Step 1, the potentials. At constant temperature the reversible work per undeformed volume is X_ij dx_ij + E_k dD_k. Since D = ε₀E + P, the electrical part is E_k dP_k + d(½ ε₀ E²). Subtracting ½ ε₀ E² from the free energy leaves a function F(x, P) with

  dF = X_ij dx_ij + E_k dP_k

Two Legendre transforms follow:

  G = F − X_ij x_ij,  dG = −x_ij dX_ij + E_k dP_k
  H = G − E_k P_k,  dH = −x_ij dX_ij − P_k dE_k

Step 2, Q as a derivative. For small P write E_k = β_kl P_l, where the matrix β is the inverse of ε₀χ and depends on the stress. Equality of the mixed derivatives of G gives

  ∂x_ij/∂P_k = −∂E_k/∂X_ij = −(∂β_kl/∂X_ij) P_l

Derivatives with respect to X_ij treat X_ij and X_ji as separate arguments of a function symmetrised in them. Integration from zero polarisation at X = 0 yields x_ij = −½ (∂β_kl/∂X_ij) P_k P_l, so

  Q_ijkl = −½ ∂β_kl/∂X_ij

Step 3, M as a derivative. The mixed derivatives of H give ∂x_ij/∂E_m = ∂P_m/∂X_ij = ε₀ (∂χ_mn/∂X_ij) E_n. Integration from zero field gives

  M_ijmn = ½ ε₀ ∂χ_mn/∂X_ij

Step 4, connect Q and M. The product of ε₀χ and β is the unit matrix at every stress. Differentiating that product gives

  ε₀ ∂χ_mn/∂X_ij = −ε₀² χ_mk (∂β_kl/∂X_ij) χ_ln

Half of the left side is M_ijmn. On the right, −½ ∂β_kl/∂X_ij is Q_ijkl. Since χ is symmetric, M_ijmn = ε₀² Q_ijkl χ_km χ_ln, as in route 1. With χ_km = (ε_r − 1) δ_km this is again M = ε₀² (ε_r − 1)² Q.

Step 5, q as a derivative. The mixed derivatives of F give ∂X_ij/∂P_k = ∂E_k/∂x_ij = (∂β_kl/∂x_ij) P_l. Integration at x = 0 gives X_ij = ½ (∂β_kl/∂x_ij) P_k P_l, so

  q_ijkl = −½ ∂β_kl/∂x_ij

Step 6, connect Q and q. At vanishing polarisation, stress and strain are linked by x_mn = s_mnij X_ij. The chain rule gives

  ∂β_kl/∂X_ij = (∂β_kl/∂x_mn) s_mnij

Multiply by −½ and use s_mnij = s_ijmn, which follows from the existence of F. The result is Q_ijkl = s_ijmn q_mnkl, and its inverse is q_ijkl = c_ijmn Q_mnkl.

Step 7, cubic components from three deformations. Each deformation changes β by an amount that can be written with strain and q, or with stress and Q.

- Equal strain e along all three axes. The stress on each axis is (c11 + 2 c12) e. The change of β_11 is −2 (q11 + 2 q12) e, and also −2 (Q11 + 2 Q12)(c11 + 2 c12) e. Therefore q11 + 2 q12 = (c11 + 2 c12)(Q11 + 2 Q12).

- Strain e along axis 1 and −e along axis 2. The stresses are ±(c11 − c12) e. The change of β_11 gives q11 − q12 = (c11 − c12)(Q11 − Q12).

- Shear strain x4. The stress is X4 = c44 x4. The change of β_23 is −q44 x4, and also −Q44 c44 x4. Therefore q44 = c44 Q44.

The first two relations, solved for q11 and q12, reproduce the formulas of route 1. They also give the way back from q to Q. With A = (q11 + 2 q12)/(c11 + 2 c12) and B = (q11 − q12)/(c11 − c12),

  Q11 = (A + 2B)/3,  Q12 = (A − B)/3,  Q44 = q44/c44


(ε_r − 1)² OR ε_r²?

Both factors are right, each with its own coefficients. If the strain is written with the displacement instead, x_ij = Q′_ijkl D_k D_l, then D = ε₀ ε_r E gives M = ε₀² ε_r² Q′. Equating the two forms of M gives Q′ = Q (ε_r − 1)²/ε_r².

The compiled static dielectric constant of CaF₂ at 300 K is 6.799 (Andeen 1971). Combining a Q defined by P with the factor ε_r² would make M too large by a factor of 1.37.


NUMBERS FOR THE GATE INSULATOR

The compiled stiffnesses of CaF₂ are c11 = 164 GPa, c12 = 44 GPa and c44 = 34 GPa (Råsander 2015, temperature not stated). I assume that they hold isothermally at 300 K. For the electrostriction I assume Q11 = 0.6, Q12 = −0.1 and Q44 = 0.4 m⁴/C². These are model parameters, so the results below belong to the model. Replace them with your own set.

Field coefficients, in m²/V²:
  M11 = 1.58 × 10⁻²¹
  M12 = −2.64 × 10⁻²²
  M44 = 1.05 × 10⁻²¹

Stress coefficients, in GPa m⁴/C²:
  q11 = 89.6
  q12 = 5.60
  q44 = 13.6

Sum rule: q11 + 2 q12 = 101 GPa m⁴/C², and (c11 + 2 c12)(Q11 + 2 Q12) = 101 GPa m⁴/C².

Now apply E = 0.1 V/nm along [001], which is axis 3. The polarisation is P = ε₀ (ε_r − 1) E = 0.00513 C/m². A layer free of mechanical load has the strains

  x3 = M11 E² = 1.58 × 10⁻⁵
  x1 = x2 = M12 E² = −2.64 × 10⁻⁶

A layer on a rigid substrate is different. There x1 = x2 = 0, while a gate that exerts no mechanical load leaves X3 = 0. The stress law of route 1 reads 0 = c11 x3 − q11 P² for axis 3 and X1 = c12 x3 − q12 P² for axis 1. Hence

  x3 = (q11/c11) P² = 1.44 × 10⁻⁵
  X1 = X2 = (c12 q11/c11 − q12) P² = 0.486 MPa

The in-plane stress is tensile, because the substrate prevents the lateral contraction that the negative Q12 would cause. The thickness strain is smaller than in the free layer.

Route 2 adds a prediction for the capacitance. A tensile stress X along the field changes the permittivity by Δε_r = 2 M11 X/ε₀ to first order in X. For X = 100 MPa on an otherwise free crystal the model gives Δε_r = 0.0357. This ε_r is computed from the capacitance with the undeformed dimensions, as the conventions require.


WHAT EACH ROUTE ASSUMES

Both routes assume an inversion centre, small strain, uniform fields and the lowest order in the field. The two-index formulas also need the cubic class m-3m, where the two transverse coefficients Q_1122 and Q_1133 are equal.

Route 1 assumes three response laws: P linear in E, stress-free strain quadratic in P, and additive elastic and electrostrictive strains. It needs no free energy. It uses neither the symmetry of χ nor the exchange symmetry c_ijmn = c_mnij. The coefficients must refer to the same thermal condition and to the same frequency range, since one P and one x enter all the laws.

Route 2 assumes reversible, isothermal changes and a free energy F(x, P) with equal mixed derivatives. The symmetry of χ and the exchange symmetry of s follow from that. It does not assume a quadratic strain law, but derives it from a susceptibility that depends on stress. In return it ties Q, M and q to derivatives of β and χ, so a measurement of permittivity under load determines the same tensors as a measurement of strain under voltage.